# Exact stationary velocity of polynuclear growth in one dimension: test program

```python
"""Polynuclear growth on a line: test of the stationary velocity
    v = sqrt(2 G c + c^2 u^2)   (layers per time)
G: nucleation rate per length and time, c: step speed, u: tilt, i.e. density
of up-steps minus density of down-steps. Up-steps move left, down-steps move
right, and a meeting pair annihilates. On a ring of length L with fixed excess
N = u L of up-steps the exact velocity is
    v_L = (c/L) x I_N'(x)/I_N(x),   x = 2 L sqrt(G/(2c)).
The rules are simulated directly and compared with these results. A lattice
simulation and a free-end simulation size the effects left out of the model.
"""
import numpy as np
from scipy.special import ive, gammaln
from scipy.constants import k as k_boltzmann, e as e_charge


def v_infinite(G, c, u):
    return np.sqrt(2 * G * c + (c * u) ** 2)


def v_ring(G, c, L, N):
    x = 2 * L * np.sqrt(G / (2 * c))
    return c / L * (N + x * ive(N + 1, x) / ive(N, x))


def rate_and_error(amount, time, blocks=20):
    """Ratio of totals, with a standard error from block averages."""
    a = np.array([part.sum() for part in np.array_split(amount, blocks)])
    t = np.array([part.sum() for part in np.array_split(time, blocks)])
    return a.sum() / t.sum(), np.std(a / t, ddof=1) / np.sqrt(blocks)


def grow_front(G, c, L, N, events, seed, ring=True, window=0.0):
    """Follow all steps; a step is (position, direction), up-steps have -1."""
    rng = np.random.default_rng(seed)
    waits = rng.exponential(1 / (G * L), events)
    places = L * rng.random(events)
    steps = [((i + 0.5) * L / N, -1) for i in range(N)]
    growth, samples = [], []
    for wait, place in zip(waits.tolist(), places.tolist()):
        shift = c * wait
        area, alive = 0.0, []
        for step in steps:
            if (step[1] < 0 and alive and alive[-1][1] > 0
                    and step[0] - alive[-1][0] < 2 * shift):
                area += step[0] - alive.pop()[0]
            else:
                alive.append(step)
        if ring:
            while (len(alive) > 1 and alive[0][1] < 0 < alive[-1][1]
                   and alive[0][0] + L - alive[-1][0] < 2 * shift):
                area += alive[0][0] + L - alive[-1][0]
                alive = alive[1:-1]
            area += shift * len(alive)
            steps = [((x + s * shift) % L, s) for x, s in alive]
        else:
            area += sum(min(shift, x if s < 0 else L - x) for x, s in alive)
            steps = [(x + s * shift, s) for x, s in alive
                     if 0 < x + s * shift < L]
        growth.append(area / L)
        if window:
            # Poisson nucleation times sample the time-average state
            inside = [s for x, s in steps if x < window]
            down_inside = inside.count(1)
            samples.append((sum(s > 0 for _, s in steps),
                            len(inside) - down_inside, down_inside))
        steps.append((place, -1))
        steps.append((place, 1))
        steps.sort()
    v, err = rate_and_error(np.array(growth), waits)
    return v, err, np.array(samples)


def grow_lattice(sites, k_on, k_off, attempt, events, seed, blocks=20):
    """Stems attach and detach at kinks. Code +(b+1): up-kink at bond b,
    -(b+1): down-kink at bond b; bond b joins sites b and b+1."""
    rng = np.random.default_rng(seed)
    kinks, gains, times = [], [], []
    k_sum = k_on + k_off

    def place(bond, sign):
        code = sign * (bond % sites + 1)
        if -code in kinks:
            kinks.remove(-code)
        else:
            kinks.append(code)

    for _ in range(blocks):
        filled, time = 0, 0.0
        for r in rng.random(events // blocks).tolist():
            hop_rate = len(kinks) * k_sum
            total = hop_rate + attempt * sites
            time += 1 / total
            pick = r * total
            if pick < hop_rate:
                i = int(pick / k_sum)
                gain = 1 if pick - i * k_sum < k_on else -1
                code = kinks.pop(i)
                sign = 1 if code > 0 else -1
                place(abs(code) - 1 - sign * gain, sign)
                filled += gain
            else:
                site = int((pick - hop_rate) / attempt)
                place(site - 1, 1)
                place(site, -1)
                filled += 1
        gains.append(filled / sites)
        times.append(time)
    return rate_and_error(np.array(gains), np.array(times), blocks)


# ---------- tests in round model units ----------
G, c, L = 1.0, 2.0, 10.0
lam = L * np.sqrt(G / (2 * c))
print(f"Test ring: G = {G}, c = {c}, L = {L} (model units), lambda = {lam:.2f}")
print("excess N | simulated v, std error | exact ring v | infinite-line v")
window = 2.0
for N, seed in ((0, 11), (3, 12), (12, 13)):
    v_sim, err, data = grow_front(G, c, L, N, 100000, seed,
                                  window=window if N == 3 else 0.0)
    exact = v_ring(G, c, L, N)
    print(f"{N:3d} | {v_sim:.4f}, {err:.4f} | {exact:.4f} | "
          f"{v_infinite(G, c, N / L):.4f}")
    # expected sampling error is about 0.3 percent
    assert abs(v_sim / exact - 1) < 0.012
    if N == 3:
        samples = data

N = 3
m = np.arange(60)
weight = np.exp((2 * m + N) * np.log(lam) - gammaln(m + 1) - gammaln(m + N + 1))
law = weight / weight.sum()
mean_steps = np.sum(law * (2 * m + N))
assert abs(c / L * mean_steps / v_ring(G, c, L, N) - 1) < 1e-10
seen = np.bincount(samples[:, 0], minlength=60)[:60] / len(samples)
mean_down = np.sum(law * m)
plain = np.exp(m * np.log(mean_down) - mean_down - gammaln(m + 1))
distance_law = 0.5 * np.abs(seen - law).sum()
distance_plain = 0.5 * np.abs(seen - plain).sum()
assert distance_law < 0.05 and distance_law < distance_plain
print(f"N=3: mean number of steps on ring, exact = {mean_steps:.3f}")
print(f"N=3: total variation distance to ring law = {distance_law:.4f}")
print(f"N=3: same distance to a plain Poisson law = {distance_plain:.4f}")

x_full, x_cut = 2 * lam, 2 * lam * (1 - window / L)
empty_exact = ive(N, x_cut) / ive(N, x_full) * np.exp(x_cut - x_full)
empty_seen = np.mean(samples[:, 1] + samples[:, 2] == 0)
pair_exact = G * window ** 2 / (2 * c)
pair_seen = np.mean(samples[:, 1] * samples[:, 2])
assert abs(empty_seen - empty_exact) < 0.02
assert abs(pair_seen / pair_exact - 1) < 0.08
print(f"N=3: window width = {window}")
print(f"N=3: P(empty window) simulated {empty_seen:.4f}, exact {empty_exact:.4f}")
print(f"N=3: mean up*down in window simulated {pair_seen:.4f}, "
      f"exact {pair_exact:.4f}")

print("Large rings at u = 0.3: L | v - v_L | G c^2/(L v^2)")
v_line = v_infinite(G, c, 0.3)
for size in (10, 100, 1000):
    gap = v_line - v_ring(G, c, size, round(0.3 * size))
    leading = G * c ** 2 / (size * v_line ** 2)
    print(f"{size:5d} | {gap:.6f} | {leading:.6f}")
assert abs(gap / leading - 1) < 0.01

# ---------- example: edge of a polyethylene lamella, rough values ----------
stem, row = 0.45, 0.41                  # nm, along the edge and along growth
G, c, edge = 6.0, 5000.0, 1000.0        # 1/(nm s), nm/s, nm
T_melt, undercooling = 418.0, 16.0      # K
heat, sigma_fold, sigma_side = 2.8e8, 0.09, 0.012   # J/m^3, J/m^2, J/m^2
thickness = 20.0                        # nm, lamella thickness
T = T_melt - undercooling
print("Polyethylene lamella edge (rough typical inputs; G and c chosen)")
print(f"stem width = {stem} nm, row thickness = {row} nm")
print(f"G = {G} per nm per s, c = {c:.0f} nm/s, edge length = {edge:.0f} nm")
for u in (0.0, 0.04):
    v = v_infinite(G, c, u)
    up, down = (v / c + u) / 2, (v / c - u) / 2
    assert abs(2 * c * up * down / G - 1) < 1e-12
    angle = np.degrees(np.arctan(row * u))
    print(f"u = {u:.2f} per nm (angle {angle:.2f} deg): v = {v:.1f} layers/s")
    print(f"  up-steps {up:.5f} per nm, down-steps {down:.5f} per nm")
    print(f"  mean step spacing = {c / v:.1f} nm")
    print(f"  front speed = {row * v:.1f} nm/s = {row * v * 0.06:.2f} um/min")
v_flat = v_infinite(G, c, 0.0)

# ---------- effects left out, for the same edge ----------
# The 1 K estimate at the end does not use the 20 nm thickness: its stems have
# the smallest stable thickness, which changes with temperature, and c is fixed.
drive = heat * undercooling / T_melt    # J/m^3
gain_per_stem = stem * row * 1e-18 * (thickness * 1e-9 * drive - 2 * sigma_fold)
ratio = np.exp(-gain_per_stem / (k_boltzmann * T))
print(f"T = {T:.0f} K, undercooling = {undercooling:.0f} K, "
      f"thickness = {thickness:.0f} nm")
print(f"heat of fusion = {heat:.1e} J/m^3, melting point = {T_melt:.0f} K")
print(f"fold, side surface energy = {sigma_fold}, {sigma_side} J/m^2")
print(f"free energy gained per stem = {gain_per_stem / e_charge:.4f} eV, "
      f"kT = {k_boltzmann * T / e_charge:.4f} eV")
print(f"detachment/attachment ratio = {ratio:.3f}")

sites = 444
ring_length = sites * stem
v_reference = v_ring(G, c, ring_length, 0)
print(f"lattice ring = {ring_length:.1f} nm, exact continuum v = "
      f"{v_reference:.1f} layers/s")
for r, events, seed in ((0.0, 1000000, 21), (ratio, 1600000, 22)):
    k_on = c / stem / (1 - r)
    # a lone stem dies out with probability r; G counts surviving islands
    v_lat, err = grow_lattice(sites, k_on, r * k_on, G * stem / (1 - r),
                              events, seed)
    change = v_lat / v_reference - 1
    print(f"stems, ratio {r:.3f}: v = {v_lat:.1f} layers/s, change "
          f"{100 * change:+.1f} %, std error {100 * err / v_reference:.1f} %")
    assert abs(change) < 0.12

v_open, err, _ = grow_front(G, c, edge, 0, 80000, 31, ring=False)
change = v_open / v_flat - 1
print(f"free ends: v = {v_open:.1f} layers/s, change {100 * change:+.1f} %, "
      f"std error {100 * err / v_flat:.1f} %")
assert abs(change) < 0.03


def barrier_over_kT(supercooling):
    """Two side faces of one stem at the least stable thickness."""
    least = 2 * sigma_fold * T_melt / (heat * supercooling)
    return (2 * row * 1e-9 * sigma_side * least
            / (k_boltzmann * (T_melt - supercooling)))


cold, warm = barrier_over_kT(undercooling), barrier_over_kT(undercooling - 1)
factor = np.exp((cold - warm) / 2)
print(f"nucleation barrier at smallest stable thickness = {cold:.1f} kT, 1 K warmer = {warm:.1f} kT")
print(f"velocity factor for 1 K warmer, from this barrier alone at fixed c = {factor:.2f}")
assert 0 < factor < 1

print("all assertions hold")
```

Printed output:

```
Test ring: G = 1.0, c = 2.0, L = 10.0 (model units), lambda = 5.00
excess N | simulated v, std error | exact ring v | infinite-line v
  0 | 1.8900, 0.0067 | 1.8972 | 2.0000
  3 | 1.9993, 0.0048 | 1.9950 | 2.0881
 12 | 3.0880, 0.0027 | 3.0844 | 3.1241
N=3: mean number of steps on ring, exact = 9.975
N=3: total variation distance to ring law = 0.0024
N=3: same distance to a plain Poisson law = 0.0960
N=3: window width = 2.0
N=3: P(empty window) simulated 0.1336, exact 0.1343
N=3: mean up*down in window simulated 1.0017, exact 1.0000
Large rings at u = 0.3: L | v - v_L | G c^2/(L v^2)
   10 | 0.093039 | 0.091743
  100 | 0.009187 | 0.009174
 1000 | 0.000918 | 0.000917
Polyethylene lamella edge (rough typical inputs; G and c chosen)
stem width = 0.45 nm, row thickness = 0.41 nm
G = 6.0 per nm per s, c = 5000 nm/s, edge length = 1000 nm
u = 0.00 per nm (angle 0.00 deg): v = 244.9 layers/s
  up-steps 0.02449 per nm, down-steps 0.02449 per nm
  mean step spacing = 20.4 nm
  front speed = 100.4 nm/s = 6.03 um/min
u = 0.04 per nm (angle 0.94 deg): v = 316.2 layers/s
  up-steps 0.05162 per nm, down-steps 0.01162 per nm
  mean step spacing = 15.8 nm
  front speed = 129.7 nm/s = 7.78 um/min
T = 402 K, undercooling = 16 K, thickness = 20 nm
heat of fusion = 2.8e+08 J/m^3, melting point = 418 K
fold, side surface energy = 0.09, 0.012 J/m^2
free energy gained per stem = 0.0396 eV, kT = 0.0346 eV
detachment/attachment ratio = 0.319
lattice ring = 199.8 nm, exact continuum v = 232.1 layers/s
stems, ratio 0.000: v = 233.3 layers/s, change +0.5 %, std error 1.1 %
stems, ratio 0.319: v = 232.4 layers/s, change +0.1 %, std error 1.0 %
free ends: v = 241.7 layers/s, change -1.3 %, std error 0.4 %
nucleation barrier at smallest stable thickness = 29.8 kT, 1 K warmer = 31.7 kT
velocity factor for 1 K warmer, from this barrier alone at fixed c = 0.39
all assertions hold
```
